**Split-off weight of a silicon acceptor with a central-cell attraction**

The program solves the spherical six-band acceptor problem for the envelopes \(f_0\), \(f_2\) (\(J=3/2\), \(L=0,2\)) and \(g\) (\(J=1/2\), \(L=2\)), where \(P_{so}\) is the weight of \(g\), \(E_b\) the binding energy and \(\Delta\) the split-off energy. It asserts the channel couplings by angular integration and one radial coupling element by real-space quadrature. The solver is tested against the hydrogen limit, the virial theorem and a larger basis, and \(P_{so}\) against the numerical derivative \(\partial E/\partial\Delta\). As a 2 Å Gaussian cell deepens the level from 0.031 to 0.150 eV, \(P_{so}\) rises from 1.6 % to 5.0 %, and the probability above \(k_\Delta=\sqrt{2\Delta/\gamma_1}\) rises from 33 % to 93 %. A 5000 Å well giving the same 0.150 eV leaves both quantities at their Coulomb values. Exchanging sources and energy costs between the two states shows that the deep state's higher energy cost alone would lower \(P_{so}\), while its wider momentum spread raises it. The output also sizes large-momentum tails and cell spin-orbit coupling within the spherical model. Its perturbative estimate of cubic warping, 0.004 eV, is much too small: the full cubic tensor deepens the Coulomb level by about 0.012 eV and raises its \(P_{so}\) from 1.6 % to nearly 8 %. The rise with depth survives, but the percentages here are not those of real silicon. The ionization at 300 K assumes parabolic heavy and light bands; with warping and the split-off band in the density of states, the 0.150 eV level is about 73 % ionized, not 55 %.

## Program and output

```python
"""Why a central-cell attraction raises the split-off weight of a Si acceptor.

Result under test: the split-off amplitude g of the F=3/2 hole obeys
    (g1 k^2/2 + V + D - E) g = -gs k^2 (f0 + f2),
so its weight P_so is fed by large momenta. A short-ranged attraction widens
the momentum distribution and raises P_so; a uniform lowering does not.
Symbols (atomic units): g1, g2, g3 Luttinger parameters, gs the spherical
mean of g2 and g3, D split-off energy, E = -binding energy, f0 and f2 the J=3/2 envelopes
with L=0 and 2, g the J=1/2 envelope with L=2, V = -1/(eps r) - U exp(-r^2/rc^2).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import gamma
from sympy import Rational
from sympy.physics.quantum.cg import CG

HA = const.physical_constants["Hartree energy in eV"][0]
ANG = const.physical_constants["Bohr radius"][0] * 1e10
G1, G2, G3, EPS = 4.3, 0.34, 1.45, 11.7      # rough silicon values
GS = (2 * G2 + 3 * G3) / 5
D = 0.044 / HA
RC = 2.0 / ANG


# ---------- angular algebra from explicit spin-angular functions ----------
def clebsch(j1, m1, j2, m2, j, m):
    args = [Rational(int(round(2 * x)), 2) for x in (j1, m1, j2, m2, j, m)]
    return float(CG(*args).doit())


def harmonic(L, m, n):
    x, y, z = n
    if L == 0:
        return np.sqrt(1 / (4 * np.pi))
    if m == 0:
        return np.sqrt(5 / (16 * np.pi)) * (3 * z * z - 1)
    s = np.sign(m)
    if abs(m) == 1:
        return -s * np.sqrt(15 / (8 * np.pi)) * z * (x + 1j * s * y)
    return np.sqrt(15 / (32 * np.pi)) * (x + 1j * s * y) ** 2


ORBITAL = {1: np.array([-1, -1j, 0]) / np.sqrt(2),
           0: np.array([0, 0, 1], complex),
           -1: np.array([1, -1j, 0]) / np.sqrt(2)}
SPIN = {0.5: np.array([1, 0]), -0.5: np.array([0, 1])}


def band_state(J, mJ):
    v = np.zeros(6, complex)
    for s in SPIN:
        m = int(round(mJ - s))
        if abs(m) <= 1:
            v += clebsch(1, m, 0.5, s, J, mJ) * np.kron(ORBITAL[m], SPIN[s])
    return v


def channel_terms(J, L):
    terms = []
    for mL in range(-L, L + 1):
        mJ = 1.5 - mL
        if abs(mJ) <= J:
            terms.append((mL, clebsch(L, mL, J, mJ, 1.5, 1.5)
                          * band_state(J, mJ)))
    return terms


def tensor(n, a, b):
    t = 3 * b * np.outer(n, n)
    np.fill_diagonal(t, a * (3 * n * n - 1))
    return np.kron(t, np.eye(2))


channels = [(1.5, 0), (1.5, 2), (0.5, 2)]
terms = [channel_terms(J, L) for J, L in channels]
so_states = [band_state(0.5, m) for m in (0.5, -0.5)]
P_SO_BAND = sum(np.outer(v, v.conj()) for v in so_states)
Q = np.zeros((3, 3), complex)
overlap = np.zeros((3, 3), complex)
cubic_so = cubic_32 = 0.0
nodes, wts = np.polynomial.legendre.leggauss(8)
for z, w in zip(nodes, wts):
    for phi in 2 * np.pi * np.arange(16) / 16:
        rho = np.sqrt(1 - z * z)
        n = np.array([rho * np.cos(phi), rho * np.sin(phi), z])
        dw = w * 2 * np.pi / 16
        X = np.array([sum(harmonic(L, m, n) * v for m, v in t)
                      for (J, L), t in zip(channels, terms)])
        Q += dw * X.conj() @ tensor(n, 1, 1) @ X.T
        overlap += dw * X.conj() @ X.T
        u = tensor(n, G2, G3) @ X[0]
        u_so = P_SO_BAND @ u
        cubic_so += dw * np.vdot(u_so, u_so).real
        cubic_32 += dw * np.vdot(u - u_so, u - u_so).real
assert np.allclose(overlap, np.eye(3), atol=1e-10)
assert np.allclose(np.abs(Q), 1 - np.eye(3), atol=1e-10)
assert abs(Q[0, 1] * Q[1, 2] * Q[2, 0] - 1) < 1e-10   # phases can be removed
cubic_formula = (2 * G2**2 + 3 * G3**2) / 5
assert abs(cubic_so - cubic_formula) < 1e-10
assert abs(cubic_32 - cubic_formula) < 1e-10


# ---------- radial problem in Gaussians r^L exp(-a r^2) ----------
def moment(n, q):
    return gamma((n + 1) / 2) / (2 * q ** ((n + 1) / 2))


def exponents(count, wmin, wmax):
    return 1 / np.geomspace(wmin, wmax, count) ** 2


def norm(a, L):
    return 1 / np.sqrt(moment(2 * L + 2, 2 * a))


def position(a, L, power=0, extra=0.0):
    p = a[:, None] + a[None, :] + extra
    return np.outer(norm(a, L), norm(a, L)) * moment(2 * L + 2 + power, p)


def ksquared(a, L, M):
    q = (1 / a[:, None] + 1 / a[None, :]) / 4
    left = norm(a, L) * (2 * a) ** (-L - 1.5)
    right = norm(a, M) * (2 * a) ** (-M - 1.5)
    return np.outer(left, right) * moment(4 + L + M, q)


BASIS = exponents(20, 0.8, 600.0)


def potential(a, L, U, rc):
    return -position(a, L, -1) / EPS - U * position(a, L, 0, 1 / rc**2)


def solve(U=0.0, rc=RC, so=D, gs=GS, a=BASIS, cell_so=0.0):
    k00, k02, k22 = ksquared(a, 0, 0), ksquared(a, 0, 2), ksquared(a, 2, 2)
    s0, s2 = position(a, 0), position(a, 2)
    h0 = G1 / 2 * k00 + potential(a, 0, U, rc)
    h2 = G1 / 2 * k22 + potential(a, 2, U, rc)
    hso = h2 + so * s2 + cell_so * position(a, 2, 0, 1 / rc**2)
    H = np.block([[h0, gs * k02, gs * k02],
                  [gs * k02.T, h2, gs * k22],
                  [gs * k02.T, gs * k22, hso]])
    O = np.zeros_like(s0)
    S = np.block([[s0, O, O], [O, s2, O], [O, O, s2]])
    e, v = eigh(H, S, subset_by_index=[0, 0])
    c = v[:, 0].reshape(3, -1)
    weights = [c[0] @ s0 @ c[0], c[1] @ s2 @ c[1], c[2] @ s2 @ c[2]]
    return dict(E=e[0], c=c, w=weights, P=weights[2], U=U, rc=rc)


def fitted(binding_ev, rc=RC):
    U = brentq(lambda u: -solve(u, rc)["E"] * HA - binding_ev, 0, 2,
               xtol=1e-12)
    return solve(U, rc)


# real-space check of the s-d coupling, with numerical derivatives
ta, tb, h = 0.3, 0.7, 1e-3


def coupling_integrand(r):
    f = [np.exp(-ta * (r + j * h) ** 2) for j in (-1, 0, 1)]
    second = (f[2] - 2 * f[1] + f[0]) / h**2
    first = (f[2] - f[0]) / (2 * h)
    return r**4 * np.exp(-tb * r * r) * (second - first / r)


pair = np.array([ta, tb])
direct = quad(coupling_integrand, 1e-6, 12)[0] * norm(ta, 0) * norm(tb, 2)
assert abs(direct / ksquared(pair, 0, 2)[0, 1] - 1) < 1e-4

# hydrogen limit
rydberg = 1 / (2 * EPS**2 * G1)
assert abs(-solve(gs=0.0)["E"] / rydberg - 1) < 3e-4

# ---------- the acceptors ----------
pure = solve()
targets = [0.045, 0.070, 0.150, 0.500]
states = [pure] + [fitted(t) for t in targets]
deep = states[3]
wide = fitted(0.150, 5000 / ANG)

# virial theorem, 2<T> = <r dV/dr>
for st in (pure, deep):
    c, U, rc = st["c"], st["U"], st["rc"]
    pot = vir = 0.0
    for i, L in enumerate((0, 2, 2)):
        pot += c[i] @ potential(BASIS, L, U, rc) @ c[i]
        vir += c[i] @ (position(BASIS, L, -1) / EPS + 2 * U / rc**2
                       * position(BASIS, L, 2, 1 / rc**2)) @ c[i]
    kinetic = st["E"] - pot - D * st["P"]
    assert abs(2 * kinetic / vir - 1) < 3e-3

# weight as energy derivative, and basis convergence
finer = exponents(26, 0.5, 800.0)
for st in (pure, deep):
    step = 5e-5
    slope = (solve(st["U"], so=D + step)["E"]
             - solve(st["U"], so=D - step)["E"]) / (2 * step)
    assert abs(slope / st["P"] - 1) < 0.01
    assert abs(solve(st["U"], a=finer)["P"] / st["P"] - 1) < 0.01

# momentum distributions
k = np.geomspace(1e-5, 30, 12001)
K_D = np.sqrt(2 * D / G1)
K_ZONE = np.pi / (5.43 / ANG)                 # rough lattice constant


def amplitudes(st):
    out = []
    for i, L in enumerate((0, 2, 2)):
        pre = st["c"][i] * norm(BASIS, L) * (2 * BASIS) ** (-L - 1.5)
        out.append(k**L * (np.exp(-k[:, None]**2 / (4 * BASIS)) @ pre))
    return out


def radial(y):
    return trapezoid(y * k**3, np.log(k))


for st in states + [wide]:
    f0, f2, g = amplitudes(st)
    dens = f0**2 + f2**2 + g**2
    assert abs(radial(dens) - 1) < 1e-4
    assert radial(f0 * f2) < 0                # d part weakens the source
    st["krms"] = np.sqrt(radial(dens * k**2))
    st["above"] = radial(dens * (k > K_D))
    st["outside"] = radial(dens * (k > K_ZONE))
    st["so_outside"] = radial(g**2 * (k > K_ZONE)) / st["P"]
    filt = GS * k**2 / (D - st["E"] + G1 * k**2 / 2)
    st["free"] = radial((filt * (f0 + f2))**2)
    st["rms"] = np.sqrt(sum(st["c"][i] @ position(BASIS, L, 2) @ st["c"][i]
                            for i, L in enumerate((0, 2, 2))))
for low, high in zip(states[:3], states[1:4]):
    assert high["P"] > low["P"] and high["above"] > low["above"]
assert all(st["free"] < st["P"] for st in states[:4])
assert deep["free"] > pure["free"]


# ---------- separating momentum source from energy cost ----------
def cost_operator(st):
    return (G1 / 2 * ksquared(BASIS, 2, 2)
            + potential(BASIS, 2, st["U"], st["rc"])
            + (D - st["E"]) * position(BASIS, 2))


def mixed_weight(source, cost):
    b = GS * (ksquared(BASIS, 0, 2).T @ source["c"][0]
              + ksquared(BASIS, 2, 2) @ source["c"][1])
    g = np.linalg.solve(cost_operator(cost), -b)
    return g @ position(BASIS, 2) @ g


def lowest_cost(st):
    return eigh(cost_operator(st), position(BASIS, 2), eigvals_only=True)[0]


assert abs(mixed_weight(deep, deep) / deep["P"] - 1) < 1e-4
pure_source_deep_cost = mixed_weight(pure, deep)
deep_source_pure_cost = mixed_weight(deep, pure)
assert pure_source_deep_cost < pure["P"] < deep["P"] < deep_source_pure_cost
assert lowest_cost(deep) > lowest_cost(pure) > 0
assert abs(lowest_cost(wide) / lowest_cost(pure) - 1) < 0.05
assert abs(wide["P"] / pure["P"] - 1) < 0.01

ceilings = []
for st in (pure, deep):
    zero = solve(st["U"], so=0.0)
    assert abs(zero["w"][1] / zero["w"][2] - 1) < 1e-3
    assert st["P"] < zero["P"]
    ceilings.append(zero["P"])
other_ranges = [(r, fitted(0.150, r / ANG)) for r in (1.5, 3.0)]
assert all(st["P"] > pure["P"] for r, st in other_ranges)

# ---------- sizes of neglected effects ----------
v = ksquared(BASIS, 0, 2).T @ pure["c"][0]
A = cost_operator(pure)
A_no_so = A - D * position(BASIS, 2)
warp_shift = -(cubic_so - GS**2) * (v @ np.linalg.solve(A, v)
                                    + v @ np.linalg.solve(A_no_so, v))
cell_so = solve(deep["U"], cell_so=0.2 / HA)
kT = const.k * 300 / const.e / HA
doping = 1e16 * (ANG * 1e-8) ** 3
masses = np.array([1 / (G1 - 2 * GS), 1 / (G1 + 2 * GS)])
Nv = 2 * np.sum((masses * kT / (2 * np.pi)) ** 1.5)


def ionized(binding_ev):
    q = Nv * np.exp(-binding_ev / HA / kT) / 4
    return 2 * q / (q + np.sqrt(q * q + 4 * q * doping)) 


spacing = (3 / (4 * np.pi * doping)) ** (1 / 3)

print(f"g1, g2, g3 = {G1}, {G2}, {G3}; spherical gs = {GS:.3f}")
print(f"relative permittivity = {EPS}; split-off energy = {D*HA:.3f} eV")
print(f"scalar Coulomb binding (gs=0) = {rydberg*HA:.4f} eV")
print(f"central-cell range = {RC*ANG:.1f} angstrom")
print(f"crossover momentum k_D = {K_D/ANG:.4f} 1/angstrom")
print("Columns: binding eV | cell depth eV | P_so % | filter estimate %")
for st in states:
    print(f"  {-st['E']*HA:.4f} | {st['U']*HA:.3f} | {100*st['P']:.2f}"
          f" | {100*st['free']:.2f}")
print("Columns: binding eV | k_rms 1/angstrom | probability k>k_D %")
for st in states:
    print(f"  {-st['E']*HA:.4f} | {st['krms']/ANG:.4f}"
          f" | {100*st['above']:.1f}")
print("Channel weights f0, f2, g in %:")
for name, st in (("Coulomb only", pure), ("0.150 eV", deep)):
    print(f"  {name}: " + ", ".join(f"{100*x:.2f}" for x in st["w"]))
print("Wide-well control, range 5000 angstrom:")
print(f"  binding = {-wide['E']*HA:.4f} eV, depth = {wide['U']*HA:.4f} eV")
print(f"  P_so = {100*wide['P']:.2f} %, k>k_D = {100*wide['above']:.1f} %")
print("Lowest split-off cost (lowest eigenvalue of A):")
for name, st in (("Coulomb", pure), ("0.150 eV cell", deep),
                 ("wide well", wide)):
    print(f"  {name}: {lowest_cost(st)*HA:.4f} eV")
print("Exchange of source and cost, Coulomb versus 0.150 eV cell:")
print(f"  Coulomb source, deep cost: {100*pure_source_deep_cost:.2f} %")
print(f"  deep source, Coulomb cost: {100*deep_source_pure_cost:.2f} %")
print(f"P_so ceiling at D=0, Coulomb: {100*ceilings[0]:.2f} %")
print(f"P_so ceiling at D=0, 0.150 eV cell: {100*ceilings[1]:.2f} %")
for r, st in other_ranges:
    print(f"P_so at 0.150 eV, cell range {r} angstrom: {100*st['P']:.2f} %")
for name, st in (("Coulomb", pure), ("0.150 eV", deep)):
    print(f"rms radius, {name}: {st['rms']*ANG:.1f} angstrom"
          f" = {st['rms']*ANG/10:.2f} nm")
print("Neglected effects:")
print(f"  warping, squared-coupling ratio = {cubic_so/GS**2:.3f}")
print(f"  warping, Coulomb level shift estimate = {warp_shift*HA:.4f} eV")
print(f"  k beyond pi/a = {K_ZONE/ANG:.3f} 1/angstrom, 0.150 eV state:")
print(f"    of all weight {100*deep['outside']:.1f} %,"
      f" of split-off weight {100*deep['so_outside']:.1f} %")
print(f"  0.2 eV cell spin-orbit: P_so {100*deep['P']:.3f}"
      f" -> {100*cell_so['P']:.3f} %")
print(f"  thermal energy at 300 K = {kT*HA:.4f} eV")
print(f"  ionized at 300 K, 1e16 cm^-3: 0.045 eV {100*ionized(0.045):.1f} %,"
      f" 0.150 eV {100*ionized(0.150):.1f} %")
print(f"  acceptor spacing radius at 1e16 cm^-3 = {spacing*ANG:.0f} angstrom")
print("all tests passed")
```

Running it gives:

```
g1, g2, g3 = 4.3, 0.34, 1.45; spherical gs = 1.006
relative permittivity = 11.7; split-off energy = 0.044 eV
scalar Coulomb binding (gs=0) = 0.0231 eV
central-cell range = 2.0 angstrom
crossover momentum k_D = 0.0518 1/angstrom
Columns: binding eV | cell depth eV | P_so % | filter estimate %
  0.0308 | 0.000 | 1.57 | 1.04
  0.0450 | 3.485 | 2.70 | 1.88
  0.0700 | 5.009 | 3.85 | 2.84
  0.1500 | 6.714 | 4.99 | 4.00
  0.5000 | 9.544 | 5.41 | 4.63
Columns: binding eV | k_rms 1/angstrom | probability k>k_D %
  0.0308 | 0.0555 | 33.0
  0.0450 | 0.0952 | 56.9
  0.0700 | 0.1508 | 76.6
  0.1500 | 0.2493 | 92.5
  0.5000 | 0.4079 | 98.7
Channel weights f0, f2, g in %:
  Coulomb only: 91.43, 7.00, 1.57
  0.150 eV: 88.78, 6.23, 4.99
Wide-well control, range 5000 angstrom:
  binding = 0.1500 eV, depth = 0.1192 eV
  P_so = 1.57 %, k>k_D = 33.0 %
Lowest split-off cost (lowest eigenvalue of A):
  Coulomb: 0.0722 eV
  0.150 eV cell: 0.1914 eV
  wide well: 0.0726 eV
Exchange of source and cost, Coulomb versus 0.150 eV cell:
  Coulomb source, deep cost: 0.45 %
  deep source, Coulomb cost: 8.15 %
P_so ceiling at D=0, Coulomb: 5.08 %
P_so ceiling at D=0, 0.150 eV cell: 5.86 %
P_so at 0.150 eV, cell range 1.5 angstrom: 5.08 %
P_so at 0.150 eV, cell range 3.0 angstrom: 4.82 %
rms radius, Coulomb: 36.1 angstrom = 3.61 nm
rms radius, 0.150 eV: 10.9 angstrom = 1.09 nm
Neglected effects:
  warping, squared-coupling ratio = 1.292
  warping, Coulomb level shift estimate = -0.0044 eV
  k beyond pi/a = 0.579 1/angstrom, 0.150 eV state:
    of all weight 3.3 %, of split-off weight 5.8 %
  0.2 eV cell spin-orbit: P_so 4.992 -> 4.990 %
  thermal energy at 300 K = 0.0259 eV
  ionized at 300 K, 1e16 cm^-3: 0.045 eV 97.5 %, 0.150 eV 54.9 %
  acceptor spacing radius at 1e16 cm^-3 = 288 angstrom
all tests passed
```
